# Why clamped ions fail for (111) but not (001) silicon films: a program that tests the result

```python
"""Why clamped ions give the right (001) but too large a (111) biaxial modulus.

Result under test, for diamond-structure silicon (Stillinger-Weber potential):
  M001 = C11 + C12 - 2 C12^2/C11         same for clamped and relaxed ions
  M111 = 6 C44 K/(K + 4 C44)             too large if C44 is the clamped value
with K = C11 + 2 C12, D = C11 - C12 and, for nearest-neighbour bonds,
  C44 clamped = K/3 + D/9,   C44 relaxed = 3 K D/(3 K + 4 D).
M: in-plane stress / equal in-plane strain of a film with a free surface.
u: displacement of sublattice B relative to A beyond the homogeneous strain.
zeta: internal strain parameter, u_x = -zeta (a/2) strain_yz.
Internal units: eV and angstrom; a is the cubic lattice constant.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

GPA = const.e * 1e30 / 1e9            # one eV/angstrom^3 in GPa
# Stillinger-Weber silicon parameters
EPS, SIG = 2.1683, 2.0951
A_SW, B_SW, CUT, LAM, GAM = 7.049556277, 0.6022245584, 1.80, 21.0, 1.20

# Bond length, stretching constant and angular strength from the potential
r = sp.symbols("r", positive=True)
phi = EPS * A_SW * (B_SW * (SIG / r)**4 - 1) * sp.exp(1 / (r / SIG - CUT))
bond = float(sp.nsolve(sp.diff(phi, r), r, 2.35))
k_stretch = float(sp.diff(phi, r, 2).subs(r, bond))
h_angle = LAM * EPS * np.exp(2 * GAM / (bond / SIG - CUT))
a = 4 * bond / np.sqrt(3)
V = a**3 / 4

I3 = np.eye(3)
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
LATTICE = np.array(list(itertools.product(range(-2, 3), repeat=3))) @ primitive
SAME = LATTICE[np.linalg.norm(LATTICE, axis=1) > 1e-6]
TAU = a / 4 * np.ones(3)


def energy_parts(F, u):
    """Two-body and three-body energy per two-atom cell, full neighbour sum."""
    pair = triple = 0.0
    for sign in (1, -1):
        v = np.vstack([SAME @ F.T, (LATTICE + sign * TAU) @ F.T + sign * u])
        dist = np.sqrt((v * v).sum(axis=1))
        near = dist < CUT * SIG - 1e-9
        v, dist = v[near], dist[near]
        x = dist / SIG
        pair += 0.5 * np.sum(EPS * A_SW * (B_SW / x**4 - 1)
                             * np.exp(1 / (x - CUT)))
        g = np.exp(GAM / (x - CUT))
        cosine = (v @ v.T) / np.outer(dist, dist)
        t = LAM * EPS * np.outer(g, g) * (cosine + 1 / 3)**2
        triple += 0.5 * (t.sum() - np.trace(t))
    return np.array([pair, triple])


def derivatives(f, x, h=1e-4):
    """Central-difference gradient and Hessian."""
    n = len(x)
    step = h * np.eye(n)
    f0 = f(x)
    plus = np.array([f(x + s) for s in step])
    minus = np.array([f(x - s) for s in step])
    H = np.diag((plus + minus - 2 * f0) / h**2)
    for i in range(n):
        for j in range(i):
            H[i, j] = H[j, i] = (
                f(x + step[i] + step[j]) - f(x + step[i] - step[j])
                - f(x - step[i] + step[j]) + f(x - step[i] - step[j])
            ) / (4 * h * h)
    return (plus - minus) / (2 * h), H


# Elastic constants from the definition: strain and displacement Hessian
def cell_energy(x):
    e1, e2, e3, g4, g5, g6 = x[:6]
    strain = np.array([[e1, g6 / 2, g5 / 2], [g6 / 2, e2, g4 / 2],
                       [g5 / 2, g4 / 2, e3]])
    return energy_parts(I3 + strain, a * x[6:]).sum()


grad, H = derivatives(cell_energy, np.zeros(9))
assert np.max(np.abs(grad)) < 1e-4           # reference is free of stress
coupling = H[:6, 6:] / a
kappa_matrix = H[6:, 6:] / a**2
C_clamped = H[:6, :6] / V
C_relaxed = C_clamped - coupling @ np.linalg.solve(kappa_matrix, coupling.T) / V
C11, C12, C44 = C_relaxed[0, 0], C_relaxed[0, 1], C_relaxed[3, 3]
C44_0 = C_clamped[3, 3]
g_int, kappa = 2 * coupling[3, 0], kappa_matrix[0, 0]
zeta = 2 * g_int / (a * kappa)
K, D = C11 + 2 * C12, C11 - C12

# Normal strains do not couple; each shear couples to one displacement only
assert np.max(np.abs(coupling[:3])) < 1e-4
assert np.allclose(coupling[3:], coupling[3, 0] * I3, atol=1e-4)
assert np.allclose(C_clamped[:3, :3], C_relaxed[:3, :3], atol=1e-6)

# The same selection rule for any energy law: average over the site group
T = np.random.default_rng(1).normal(size=(3, 3, 3))
T = T + T.transpose(0, 2, 1)
average = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            R = np.diag(signs) @ I3[list(perm)]
            average += np.einsum("ai,bj,ck,ijk->abc", R, R, R, T) / 24
allowed = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    allowed[i, j, k] = 1
assert abs(average[0, 1, 2]) > 1e-3
assert np.allclose(average, average[0, 1, 2] * allowed, atol=1e-12)

# Bond formulas, fed only by the potential's own curvature and strength
K_b, D_b = k_stretch / a, 512 * h_angle / (9 * a**3)
zeta_b = (3 * K_b - 2 * D_b) / (3 * K_b + 4 * D_b)
for measured, formula in (
        (K, K_b), (D, D_b), (C44_0, K_b / 3 + D_b / 9),
        (C44, 3 * K_b * D_b / (3 * K_b + 4 * D_b)), (zeta, zeta_b),
        (kappa, 4 * a / 9 * (3 * K_b + 4 * D_b)),
        (g_int, 2 * a**2 / 9 * (3 * K_b - 2 * D_b))):
    assert abs(measured / formula - 1) < 1e-3

# Stretching and bending shares of the shear modulus, from finite shears
def shear_shares(z, s=1e-3):
    total = -2 * energy_parts(I3, np.zeros(3))
    for q in (s, -s):
        F = I3.copy()
        F[1, 2] = F[2, 1] = q
        total = total + energy_parts(F, np.array([-z * a / 2 * q, 0, 0]))
    return total / (4 * V * s * s)


share_0, share_r = shear_shares(0.0), shear_shares(zeta_b)
for share, z in ((share_0, 0.0), (share_r, zeta_b)):
    expected = np.array([K_b / 3 * (1 - z)**2, D_b / 9 * (1 + 2 * z)**2])
    assert np.allclose(share, expected, rtol=2e-3)


# Films relaxed directly: out-of-plane deformation free, ions free or clamped
def film(normal, e, ions_free, dilation=0.0, pressure=0.0):
    n = np.array(normal) / np.linalg.norm(normal)
    in_plane = I3 - np.outer(n, n)

    def f(x):
        F = (1 + dilation) * (I3 + e * in_plane + np.outer(x[:3], n))
        u = a * x[3:] if ions_free else np.zeros(3)
        return energy_parts(F, u).sum() - pressure * V * np.linalg.det(F)

    x = np.zeros(6 if ions_free else 3)
    for _ in range(5):
        gradient, hessian = derivatives(f, x)
        x = x - np.linalg.solve(hessian, gradient)
    return f(x), x


def film_modulus(normal, ions_free, dilation=0.0, pressure=0.0, e=1e-3):
    args = (ions_free, dilation, pressure)
    w0, _ = film(normal, 0.0, *args)
    wp, xp = film(normal, e, *args)
    wm, xm = film(normal, -e, *args)
    volume = V * (1 + dilation)**3
    return (wp + wm - 2 * w0) / (2 * e * e * volume), (xp - xm) / (2 * e)


def m001(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def m111(c11, c12, c44):
    bulk3 = c11 + 2 * c12
    return 6 * c44 * bulk3 / (bulk3 + 4 * c44)


N001, N111 = (0, 0, 1), (1, 1, 1)
M001_r, x001 = film_modulus(N001, True)
M001_c, _ = film_modulus(N001, False)
M111_r, x111 = film_modulus(N111, True)
M111_c, x111c = film_modulus(N111, False)
assert abs(M001_r / m001(C11, C12) - 1) < 1e-3
assert abs(M001_c / M001_r - 1) < 1e-6
assert abs(M111_r / m111(C11, C12, C44) - 1) < 1e-3
assert abs(M111_c / m111(C11, C12, C44_0) - 1) < 1e-3
gap = 6 * K**2 * (C44_0 - C44) / ((K + 4 * C44_0) * (K + 4 * C44))
assert abs((M111_c - M111_r) / gap - 1) < 5e-3

# Out-of-plane strain and internal displacement per unit in-plane strain
perp001 = x001[2]
perp111 = x111[:3].sum() / np.sqrt(3)
perp111c = x111c.sum() / np.sqrt(3)
assert abs(perp001 / (-2 * C12 / C11) - 1) < 2e-3
for value, c44 in ((perp111, C44), (perp111c, C44_0)):
    assert abs(value + 2 * (K - 2 * c44) / (K + 4 * c44)) < 2e-3
assert np.ptp(x111[:3]) < 1e-5 and np.ptp(x111[3:]) < 1e-5
u_slope = a * x111[3]
assert abs(u_slope / (zeta * a / 2 * K / (K + 4 * C44)) - 1) < 2e-3

# At finite strain the (001) film still has no internal displacement
for e_test in (0.005, 0.01):
    w_free, x_free = film(N001, e_test, True)
    w_fixed, _ = film(N001, e_test, False)
    assert np.max(np.abs(x_free[3:])) < 1e-8
    assert abs(w_free - w_fixed) < 1e-10

# Worked film
e_film, thick_nm = 0.005, 8.0


def film_stress(normal, de=1e-4):
    up, _ = film(normal, e_film + de, True)
    down, _ = film(normal, e_film - de, True)
    return (up - down) / (2 * de) / (2 * V)


S001, S111 = film_stress(N001), film_stress(N111)
anh001 = S001 / (M001_r * e_film) - 1
anh111 = S111 / (M111_r * e_film) - 1
assert max(abs(anh001), abs(anh111)) < 0.1
force = M111_r * GPA * e_film * thick_nm                 # GPa nm = N/m
force_c = M111_c * GPA * e_film * thick_nm
stored = force * e_film                                # J/m^2
stored_c = force_c * e_film
u_film_pm = np.sqrt(3) * u_slope * e_film * 100

# Neglected effects
dilation = 3e-6 * 300                                  # rough upper expansion
dd = 1e-4
slope_E = (energy_parts((1 + dilation + dd) * I3, np.zeros(3)).sum()
           - energy_parts((1 + dilation - dd) * I3, np.zeros(3)).sum()) / (2 * dd)
p_thermal = slope_E / (3 * V * (1 + dilation)**2)
hot001 = film_modulus(N001, True, dilation, p_thermal)[0] / M001_r - 1
hot111 = film_modulus(N111, True, dilation, p_thermal)[0] / M111_r - 1
surface_bound = 2 * (a / np.sqrt(3)) / (10 * thick_nm)
burgers = a / np.sqrt(2) / 10
# Whole Burgers vector counted as misfit relief. Perfect dislocations gliding on
# the inclined {111} planes of a (111) film relieve only 0.29 of it, which raises
# the critical thickness to roughly 25 to 60 nm.
nu_round = 0.25
length = C44 * burgers / (4 * np.pi * (1 - nu_round) * M111_r * e_film)
h_crit = 10.0
for _ in range(200):
    h_crit = length * (np.log(h_crit / burgers) + 1)
rough11, rough12, rough44 = 170.0, 64.0, 80.0          # rough measured, GPa
rough44_0 = (4 * rough11 + 5 * rough12) / 9
rough_r = m111(rough11, rough12, rough44)
rough_c = m111(rough11, rough12, rough44_0)

mass = 28.085 * const.atomic_mass / 2
f_opt = np.sqrt(kappa * const.e * 1e20 / mass) / (2 * np.pi) / 1e12


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("lattice constant a", a / 10, 4, "nm")
show("bond length", bond / 10, 4, "nm")
show("second-neighbour distance", a / np.sqrt(2) / 10, 4, "nm")
show("potential cutoff", CUT * SIG / 10, 4, "nm")
show("bond stretching constant k", k_stretch, 3, "eV/angstrom^2")
show("angular strength h", h_angle, 4, "eV")
show("C11, clamped", C_clamped[0, 0] * GPA, 1, "GPa")
show("C11, relaxed", C11 * GPA, 1, "GPa")
show("C12, clamped", C_clamped[0, 1] * GPA, 1, "GPa")
show("C12, relaxed", C12 * GPA, 1, "GPa")
show("C44, clamped", C44_0 * GPA, 1, "GPa")
show("C44, relaxed", C44 * GPA, 1, "GPa")
show("K = C11+2C12", K * GPA, 1, "GPa")
show("D = C11-C12", D * GPA, 1, "GPa")
show("coupling g", g_int, 2, "eV/angstrom")
show("displacement stiffness kappa", kappa, 2, "eV/angstrom^2")
show("internal strain parameter zeta", zeta, 3)
show("optical frequency", f_opt, 1, "THz")
show("C44 stretching share, clamped", share_0[0] * GPA, 1, "GPa")
show("C44 bending share, clamped", share_0[1] * GPA, 1, "GPa")
show("C44 stretching share, relaxed", share_r[0] * GPA, 1, "GPa")
show("C44 bending share, relaxed", share_r[1] * GPA, 1, "GPa")
show("M001, clamped film", M001_c * GPA, 1, "GPa")
show("M001, relaxed film", M001_r * GPA, 1, "GPa")
show("M111, clamped film", M111_c * GPA, 1, "GPa")
show("M111, relaxed film", M111_r * GPA, 1, "GPa")
show("C44 overestimate", 100 * (C44_0 / C44 - 1), 1, "%")
show("M111 overestimate", 100 * (M111_c / M111_r - 1), 1, "%")
show("(001) out-of-plane/in-plane strain", perp001, 3)
show("(111) same ratio, relaxed", perp111, 3)
show("(111) same ratio, clamped", perp111c, 3)
show("film strain (input)", 100 * e_film, 2, "%")
show("film thickness (input)", thick_nm, 1, "nm")
show("(111) sublattice displacement length", u_film_pm, 3, "pm")
show("(001) harmonic stress", M001_r * GPA * e_film, 3, "GPa")
show("(111) harmonic stress, relaxed", M111_r * GPA * e_film, 3, "GPa")
show("(111) harmonic stress, clamped", M111_c * GPA * e_film, 3, "GPa")
show("(111) force per width, relaxed", force, 2, "N/m")
show("(111) force per width, clamped", force_c, 2, "N/m")
show("(111) stored energy, relaxed", stored, 4, "J/m^2")
show("(111) stored energy, clamped", stored_c, 4, "J/m^2")
show("anharmonic change of (001) stress", 100 * anh001, 2, "%")
show("anharmonic change of (111) stress", 100 * anh111, 2, "%")
show("thermal linear expansion (rough input)", 100 * dilation, 2, "%")
show("thermal volume change of M001", 100 * hot001, 2, "%")
show("thermal volume change of M111", 100 * hot111, 2, "%")
show("surface-layer bound, (111) film", 100 * surface_bound, 1, "%")
show("Poisson ratio for dislocation (round input)", nu_round, 2)
show("critical thickness if whole Burgers vector relieved misfit", h_crit, 0, "nm")
show("rough measured C11 (input)", rough11, 0, "GPa")
show("rough measured C12 (input)", rough12, 0, "GPa")
show("rough measured C44 (input)", rough44, 0, "GPa")
show("bond estimate of clamped C44, rough", rough44_0, 0, "GPa")
show("M001 from rough constants", m001(rough11, rough12), 0, "GPa")
show("M111 relaxed from rough constants", rough_r, 0, "GPa")
show("M111 clamped from rough constants", rough_c, 0, "GPa")
show("M111 overestimate, rough", 100 * (rough_c / rough_r - 1), 0, "%")
print("success")
```

Printed output:

```
lattice constant a: 0.5431 nm
bond length: 0.2352 nm
second-neighbour distance: 0.3840 nm
potential cutoff: 0.3771 nm
bond stretching constant k: 10.314 eV/angstrom^2
angular strength h: 1.3181 eV
C11, clamped: 151.4 GPa
C11, relaxed: 151.4 GPa
C12, clamped: 76.4 GPa
C12, relaxed: 76.4 GPa
C44, clamped: 109.8 GPa
C44, relaxed: 56.4 GPa
K = C11+2C12: 304.3 GPa
D = C11-C12: 75.0 GPa
coupling g: 31.21 eV/angstrom
displacement stiffness kappa: 18.27 eV/angstrom^2
internal strain parameter zeta: 0.629
optical frequency: 17.8 THz
C44 stretching share, clamped: 101.4 GPa
C44 bending share, clamped: 8.3 GPa
C44 stretching share, relaxed: 14.0 GPa
C44 bending share, relaxed: 42.5 GPa
M001, clamped film: 150.7 GPa
M001, relaxed film: 150.7 GPa
M111, clamped film: 269.6 GPa
M111, relaxed film: 194.4 GPa
C44 overestimate: 94.4 %
M111 overestimate: 38.7 %
(001) out-of-plane/in-plane strain: -1.009
(111) same ratio, relaxed: -0.722
(111) same ratio, clamped: -0.228
film strain (input): 0.50 %
film thickness (input): 8.0 nm
(111) sublattice displacement length: 0.849 pm
(001) harmonic stress: 0.754 GPa
(111) harmonic stress, relaxed: 0.972 GPa
(111) harmonic stress, clamped: 1.348 GPa
(111) force per width, relaxed: 7.78 N/m
(111) force per width, clamped: 10.78 N/m
(111) stored energy, relaxed: 0.0389 J/m^2
(111) stored energy, clamped: 0.0539 J/m^2
anharmonic change of (001) stress: -1.13 %
anharmonic change of (111) stress: -0.94 %
thermal linear expansion (rough input): 0.09 %
thermal volume change of M001: -0.31 %
thermal volume change of M111: -0.39 %
surface-layer bound, (111) film: 7.8 %
Poisson ratio for dislocation (round input): 0.25
critical thickness if whole Burgers vector relieved misfit: 10 nm
rough measured C11 (input): 170 GPa
rough measured C12 (input): 64 GPa
rough measured C44 (input): 80 GPa
bond estimate of clamped C44, rough: 111 GPa
M001 from rough constants: 186 GPa
M111 relaxed from rough constants: 231 GPa
M111 clamped from rough constants: 268 GPa
M111 overestimate, rough: 16 %
success
```
